\section*{Exposure needed to saturate a surface with fast and slow sites}

\section{Problem}

In one half-cycle of atomic layer deposition, a precursor gas reacts with surface sites, and the uptake slows as the empty sites are used up. The exposure is the time integral of the precursor pressure $p$,
\begin{equation}
D(t)=\int_0^t p(t')\,dt' .
\label{eq:exposure}
\end{equation}
On the surface considered here, 80 percent of the sites are fast. The other 20 percent react with a rate constant a hundred times smaller. Saturation to 99 percent means that 99 percent of all sites, fast and slow counted together, are filled.

\begin{enumerate}
\item Find how the empty fraction of each kind of site depends on $D$.
\item Show that 99 percent saturation needs about 65 times the exposure of an all-fast surface with the same site density. Explain why the factor is not 100.
\item Evaluate both exposures and dose times for these round model parameters: molar mass 100 g/mol, temperature 500 K, constant pressure 0.10 Torr, site density $N=5.0\times10^{18}\ \mathrm{m^{-2}}$, and reaction probability $s=1.0\times10^{-3}$ per impact on a bare all-fast surface.
\end{enumerate}

Assume that each site binds one molecule irreversibly, at a rate proportional to the pressure and independent of its neighbours. Molecules do not move between sites. The surface is flat and sees the full gas pressure, and gas and surface share one constant temperature.

\section{Hints}

\begin{enumerate}
\item Write the rate equation for the empty fraction of one kind of site. Then use $D$ instead of $t$ as the independent variable.
\item Measure exposure in units of the value $D_0$ that leaves a fraction $1/e$ of the fast sites empty. The whole problem then contains one variable, $x=D/D_0$.
\item Add the empty sites of both kinds, weighted by their shares. Ask which kind can still be empty when only one site in a hundred is left.
\item If you drop a term to solve the equation, put the solution back into the dropped term and estimate how far it would move the root.
\end{enumerate}

\section{Full solution}

\subsection{From molecular impacts to exposure}

The number of molecules striking unit area per unit time is the gas density $n=p/(k_BT)$ times the mean inward velocity. Let $v$ be the velocity component towards the surface and $m$ the molecular mass. Only $v>0$ contributes, so the Maxwell distribution gives
\begin{align}
J&=n\int_0^\infty v\,\sqrt{\frac{m}{2\pi k_BT}}\;
e^{-mv^2/(2k_BT)}\,dv \nonumber\\
&=\frac{p}{k_BT}\sqrt{\frac{m}{2\pi k_BT}}\;\frac{k_BT}{m}
=\frac{p}{\sqrt{2\pi mk_BT}} .
\label{eq:flux}
\end{align}
The integral of $v\,e^{-mv^2/(2k_BT)}$ over positive $v$ is $k_BT/m$, which was used in the second line.

Consider first a surface made wholly of fast sites, with empty fraction $u_f$. Each unit area receives $J$ impacts per unit time. An impact reacts with probability $s$ on the bare surface, and with probability $su_f$ when a fraction $u_f$ of the sites is still empty. Each reaction removes one of the $N$ sites per unit area from the empty ones, so
\begin{equation}
N\frac{du_f}{dt}=-sJu_f .
\end{equation}
Dividing by $N$ and inserting Eq.~\eqref{eq:flux} gives
\begin{equation}
\frac{du_f}{dt}=-\frac{p(t)}{D_0}\,u_f,
\qquad
D_0=\frac{N\sqrt{2\pi mk_BT}}{s}.
\label{eq:rate}
\end{equation}
From Eq.~\eqref{eq:exposure}, $dD=p\,dt$. The pressure therefore cancels when $t$ is replaced by $D$:
\begin{equation}
\frac{du_f}{dD}=-\frac{u_f}{D_0},
\qquad u_f(0)=1
\quad\Longrightarrow\quad
u_f=e^{-D/D_0}.
\label{eq:fast}
\end{equation}
For a slow site the rate constant is $1/(100D_0)$ instead of $1/D_0$. The same integration gives
\begin{equation}
u_s=e^{-D/(100D_0)} .
\label{eq:slow}
\end{equation}
Because sites are independent, these laws also hold when both kinds share one surface. Here $u_f$ and $u_s$ are fractions of their own kind, not of all sites. The shape of the pressure pulse does not matter in this model; its time integral does.

\subsection{The two saturation exposures}

With $x=D/D_0$, the all-fast surface reaches 99 percent when one percent of its sites is empty:
\begin{equation}
e^{-x_{\rm fast}}=0.01
\quad\Longrightarrow\quad
x_{\rm fast}=\ln100=4.6052 .
\label{eq:xfast}
\end{equation}

On the mixed surface, the empty fraction of all sites is the weighted sum
\begin{equation}
E(x)=0.8\,e^{-x}+0.2\,e^{-x/100}.
\label{eq:total}
\end{equation}
Its derivative, $-0.8e^{-x}-0.002e^{-x/100}$, is negative. Since $E$ falls continuously from 1 at $x=0$ towards 0 at large $x$, the condition $E(x)=0.01$ has one solution.

At $x=\ln100$ the slow sites are still mostly empty, so $E$ is far above 0.01 and the solution lies at larger $x$. There the fast term is small. Dropping it for the moment gives
\begin{align}
0.2\,e^{-x/100}&=0.01, \nonumber\\
e^{-x/100}&=\frac{0.01}{0.2}=\frac1{20}, \nonumber\\
x_{\rm mixed}&=100\ln20=299.57 .
\label{eq:xmixed}
\end{align}

The dropped term must now be checked. At this $x$ it leaves an excess $0.8e^{-x}$ in $E$. The slope of the slow term is
\begin{equation}
-0.002\,e^{-x/100}=-0.002\times\frac1{20}=-10^{-4},
\end{equation}
and the slope of the fast term is negligible beside it. To first order, the root must therefore move to larger $x$ by
\begin{equation}
\delta x\simeq\frac{0.8\,e^{-x_{\rm mixed}}}{10^{-4}}
=8000\,e^{-x_{\rm mixed}}\simeq6.3\times10^{-127}.
\end{equation}
The approximation has no practical effect on the answer. The ratio of exposures is
\begin{equation}
\frac{D_{\rm mixed}}{D_{\rm fast}}
=\frac{100\ln20}{\ln100}
=\frac{299.57}{4.6052}=65.05 .
\label{eq:ratio}
\end{equation}

The factor is below 100 because the two surfaces do not ask the same of their last sites. On the all-fast surface, the sites must be 99 percent full. On the mixed surface, the permitted empty sites are one percent of the total, and practically all of them are slow. Since slow sites make up 20 percent of the total, a fraction $0.01/0.2=0.05$ of them may remain empty. They need to be 95 percent full. If the slow sites themselves had to be 99 percent full, the condition would be $e^{-x/100}=0.01$, and the factor would be 100.

The scale $D_0$ has cancelled from Eq.~\eqref{eq:ratio}. A change of precursor mass, site density or reaction probability changes both exposures in the same proportion, as long as the two rate constants keep their ratio.

\subsection{Numbers for the model surface}

The molecular mass is $1.6605\times10^{-25}$ kg. With the pressure converted to SI units, Eq.~\eqref{eq:flux} gives $J=1.571\times10^{23}\ \mathrm{m^{-2}\,s^{-1}}$ at 0.10 Torr. Since $D_0=Np/(sJ)$,
\begin{equation}
D_0=\frac{(5.0\times10^{18})(0.10\ \mathrm{Torr})}
{(1.0\times10^{-3})(1.571\times10^{23}\ \mathrm{s^{-1}})}
=3.183\times10^{-3}\ \mathrm{Torr\,s},
\end{equation}
where the areas in $N$ and $J$ have cancelled. The two exposures follow:
\begin{align}
D_{\rm fast}&=4.6052\times3.183\times10^{-3}\ \mathrm{Torr\,s}
=0.0147\ \mathrm{Torr\,s},\\
D_{\rm mixed}&=299.57\times3.183\times10^{-3}\ \mathrm{Torr\,s}
=0.9535\ \mathrm{Torr\,s}.
\end{align}
One langmuir is $10^{-6}$ Torr s, so these are $1.47\times10^4$ and $9.535\times10^5$ langmuir. Division by 0.10 Torr gives dose times of 0.147 s and 9.5 s.

The numerical output includes a direct time integration of the rate equations, which reproduces both exposures. An oscillating pressure gives the same mixed-surface exposure, as Eqs.~\eqref{eq:fast} and \eqref{eq:slow} require. A separate simulation, in which random impacts fill individual sites, gives a ratio of 65.6, which is within one percent of Eq.~\eqref{eq:ratio}.

\subsection{Where the result stops applying}

The factor 65 was derived for irreversible binding. Very slow desorption changes it little, but faster desorption can put the target out of reach. Suppose that molecules leave filled slow sites at a rate $k_d$ per site. At constant pressure,
\begin{equation}
\frac{du_s}{dt}=-\frac{p}{100D_0}u_s+k_d(1-u_s).
\end{equation}
Setting the derivative to zero gives the steady value
\begin{equation}
u_s^{\rm steady}=\frac{k_d}{k_d+p/(100D_0)} ,
\end{equation}
which $u_s$ approaches from above. If it exceeds 0.05, the slow sites alone leave more than one percent of the surface empty. This happens when $k_d>p/(1900D_0)$. No exposure at that pressure then gives 99 percent saturation.

Migration between fast and slow sites, or interactions between neighbours of different kinds, would couple the two rate equations, and the separate exponentials in Eqs.~\eqref{eq:fast} and \eqref{eq:slow} would no longer follow. In a deep trench, the pressure at the bottom can be lower than outside. The factor then applies to the local exposure at a given spot, but it need not apply to the exposure measured outside the trench.

\section{Variation 1: another saturation target}

\textit{How does the factor change if a fraction $\varepsilon$ of all sites may remain empty?}

Let $w$ be the share of slow sites and $r$ the ratio of fast to slow rate constants. The all-fast surface needs $x=\ln(1/\varepsilon)$. If $\varepsilon<w$ and the fast sites are practically full at the target, the mixed surface needs $we^{-x/r}=\varepsilon$, or $x=r\ln(w/\varepsilon)$. Therefore
\begin{equation}
R(\varepsilon)=r\,\frac{\ln(w/\varepsilon)}{\ln(1/\varepsilon)}
=r\left[1-\frac{\ln(1/w)}{\ln(1/\varepsilon)}\right],
\label{eq:general}
\end{equation}
where $\ln(w/\varepsilon)=\ln(1/\varepsilon)-\ln(1/w)$ was used. For $w=0.2$ and $r=100$,
\begin{align}
R(0.1)&=100\,\frac{\ln2}{\ln10}=30.10,\\
R(0.001)&=100\,\frac{\ln200}{\ln1000}=76.70 .
\end{align}
The factor 65 thus belongs to the 99 percent target. A stricter target raises it towards $r=100$, but slowly, because the correction in Eq.~\eqref{eq:general} falls only as $1/\ln(1/\varepsilon)$.

At 80 percent saturation, $\varepsilon=w$ and Eq.~\eqref{eq:general} would give zero, which is impossible. The fast term can no longer be dropped. The full condition is
\begin{equation}
0.8\,e^{-x}=0.2\left(1-e^{-x/100}\right)\simeq0.002\,x .
\end{equation}
Its solution is $x\simeq4.5$, while the all-fast surface needs $\ln5\simeq1.61$. The numerical root of the full equation gives a ratio of 2.80. The left side counts the fast sites still empty, and the right side counts the slow sites already filled. At 80 percent coverage these numbers must be equal.

At very small exposure, $e^{-x}\simeq1-x$ and $e^{-x/100}\simeq1-x/100$. The mixed surface then has coverage $(0.8+0.002)x=0.802x$, against $x$ for the all-fast surface. Equal small coverages need an exposure ratio of $1/0.802\simeq1.25$. The slow sites contribute only 0.002 of the initial slope 0.802, but they control the end of the uptake curve.

\section{Variation 2: a doubling test for saturation}

\textit{The dose is set to the all-fast value $D_{\rm fast}$ and then doubled. Does a small gain in coverage show that the mixed surface is nearly full?}

At $x=\ln100$, the fast sites are 99 percent full. The slow sites have the filled fraction $1-e^{-0.04605}=0.0450$. The total coverage is
\begin{equation}
0.8\times0.99+0.2\times0.0450=0.792+0.009=0.801 .
\end{equation}
At twice this exposure, the empty fraction of the fast sites is $0.01^2=10^{-4}$, and the filled fraction of the slow sites is $1-e^{-0.0921}=0.0880$. The coverage becomes
\begin{equation}
0.8\times0.9999+0.2\times0.0880=0.7999+0.0176=0.8175 .
\end{equation}
Doubling the dose has added 1.65 percentage points, although almost one fifth of the sites are still empty.

Compare this with doubling the dose at true 99 percent saturation. There $e^{-x/100}=1/20$, so doubling $x$ squares this factor and leaves
\begin{equation}
0.2\times\left(\frac1{20}\right)^2=0.0005
\end{equation}
of all sites empty. The coverage rises from 0.9900 to 0.9995, a gain of 0.95 percentage points. Both gains are below two percentage points, while the coverages before doubling differ by about 19 points. A small gain on doubling therefore does not show that this surface is full.

The reason is the separation of the two exposure scales. Near $D_{\rm fast}$ the fast sites have almost finished, and a further $D_{\rm fast}$ is only about 4.6 percent of the slow scale $100D_0$. A third dose of $D_{\rm fast}$ separates the two surfaces more clearly than the second: it adds 0.83 percentage points here, but only 0.01 on an all-fast surface. Seeing this requires a coverage measurement finer than one percentage point. An exposure of $100D_0$, here 0.318 Torr s, fills 63 percent of the slow sites. Raising the dose from $D_{\rm fast}$ to $D_{\rm mixed}$ lifts the coverage from 80.1 to 99 percent, which makes the false plateau visible.

\section*{Numbers as computed}
\begin{verbatim}
slow-site fraction: 0.20
fast/slow rate ratio: 100
molar mass: 100 g/mol
temperature: 500 K
pressure: 0.10 Torr
site density: 5.00e+18 1/m^2
fast reaction probability: 1.0e-03
mass of one molecule: 1.6605e-25 kg
flux at the chosen pressure: 1.5709e+23 1/(m^2 s)
D0: 3.1828e-03 Torr s
ln 100 = x all-fast: 4.6052
ln 20: 2.9957
x mixed: 299.57
exposure all-fast, formula: 0.01466 Torr s
exposure all-fast, rate equations: 0.01466 Torr s
exposure mixed, formula: 0.9535 Torr s
exposure mixed, rate equations: 0.9535 Torr s
exposure mixed, oscillating pressure: 0.9535 Torr s
exposure all-fast: 1.466e+04 langmuir
exposure mixed: 9.535e+05 langmuir
dose time all-fast: 0.1466 s
dose time mixed: 9.535 s
exposure ratio, formula: 65.05
exposure ratio, rate equations: 65.05
x all-fast, random arrivals: 4.59
x mixed, random arrivals: 301.2
exposure ratio, random arrivals: 65.6
slow sites filled at the target: 95.00 %
root shift from fast sites, in x: 6.31e-127
mixed coverage at all-fast exposure: 80.10 %
mixed coverage at twice that exposure: 81.75 %
gain from doubling: 1.65 points
ratio for 80.0 % saturation: 2.80
ratio for 90.0 % saturation: 30.10
ratio for 99.0 % saturation: 65.05
ratio for 99.9 % saturation: 76.70
\end{verbatim}
